# Smallest circular debond that buckles a compressed alumina scale: test program

```python
"""Buckling of a circular debonded patch in a compressed oxide scale.

Result under test: the smallest debond radius that buckles is
    a_c = j * h * sqrt(E / (12 (1 - nu^2) sigma)),  j = first zero of J1,
h = thickness, E = Young modulus, nu = Poisson ratio, sigma = magnitude
of the equibiaxial compression. The rim is clamped. The independent road
is minimization of the plate energy in polynomials on the unit disc.
Working units: micrometre and GPa. Also sized: transverse shear and
rotation of the rim on a compliant substrate.
"""
import numpy as np
import sympy as sp
from numpy.polynomial import Polynomial
from scipy import constants
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import j0, j1, jn_zeros

thickness = 2.0
stress = 4.0
young = 380.0
poisson = 0.25
# Rough values, used only for the regime and for neglected effects
substrate_young = 200.0
substrate_poisson = 0.30
expansion_mismatch = 7.0e-6

nodes, weights = np.polynomial.legendre.leggauss(60)
radius_grid = 0.5 * (nodes + 1.0)
area_weight = 0.5 * weights * radius_grid


def plate_matrices(order, size, rim_stiffness=None):
    """Bending and load matrices for w = f(r) cos(order*theta), unit disc.

    rim_stiffness None: clamped; otherwise a rotational spring, in units
    of bending stiffness / radius, with zero deflection at the rim.
    """
    r = radius_grid
    rim_power = 2 if rim_stiffness is None else 1
    rim_factor = Polynomial([1.0, 0.0, -1.0]) ** rim_power
    radial, hoop, twist, slope, around, rim_slope = [], [], [], [], [], []
    for m in range(size):
        f = rim_factor * Polynomial([0.0] * (order + 2 * m) + [1.0])
        value, first, second = f(r), f.deriv()(r), f.deriv(2)(r)
        radial.append(second)
        hoop.append(first / r - order**2 * value / r**2)
        twist.append(order * (first / r - value / r**2))
        slope.append(first)
        around.append(order * value / r)
        rim_slope.append(f.deriv()(1.0))
    radial, hoop, twist = map(np.array, (radial, hoop, twist))
    slope, around = np.array(slope), np.array(around)

    def inner(u, v):
        return (u * area_weight) @ v.T

    total = radial + hoop
    gauss = inner(radial, hoop) + inner(hoop, radial) - 2 * inner(twist, twist)
    bending = inner(total, total) - (1 - poisson) * gauss
    if rim_stiffness is not None:
        bending = bending + rim_stiffness * np.outer(rim_slope, rim_slope)
    load = inner(slope, slope) + inner(around, around)
    return bending, load


def lowest_load(order, size, rim_stiffness=None):
    """Lowest value of (membrane force * radius^2 / bending stiffness)."""
    bending, load = plate_matrices(order, size, rim_stiffness)
    return eigh(bending, load, eigvals_only=True)[0]


# Bending stiffness: plane-stress law inverted, then thickness integral
compliance = np.array([[1.0, -poisson], [-poisson, 1.0]]) / young
stiffness = np.linalg.inv(compliance)
z = 0.5 * thickness * nodes
bending_integral = 0.5 * thickness * np.sum(weights * z**2) * stiffness[0, 0]
bending_stiffness = young * thickness**3 / (12 * (1 - poisson**2))
assert abs(bending_integral / bending_stiffness - 1) < 1e-12

# Thresholds of several angular modes
bessel_roots = [jn_zeros(n + 1, 1)[0] for n in range(4)]
ritz_roots = [np.sqrt(lowest_load(n, 7)) for n in range(4)]
assert np.allclose(ritz_roots, bessel_roots, rtol=1e-6)
assert np.argmin(ritz_roots) == 0
basis_shift = np.sqrt(lowest_load(0, 4)) - ritz_roots[0]
assert abs(basis_shift) < 1e-3

# Critical radius and stability of the flat state on either side
root = bessel_roots[0]
force = stress * thickness
critical_radius = root * thickness * np.sqrt(
    young / (12 * (1 - poisson**2) * stress))
direct_radius = ritz_roots[0] * np.sqrt(bending_integral / force)
assert abs(direct_radius / critical_radius - 1) < 1e-6
for factor, stable in ((0.99, True), (1.01, False)):
    reduced = force * (factor * critical_radius)**2 / bending_integral
    for n in range(4):
        bending, load = plate_matrices(n, 7)
        lowest = eigh(bending - reduced * load, eigvals_only=True)[0]
        assert (lowest > 0) == (stable or n > 0)

# The buckling mode lifts everywhere inside the rim
bending, load = plate_matrices(0, 7)
coefficients = eigh(bending, load)[1][:, 0]
sample = np.linspace(0.0, 0.98, 100)
mode = (1 - sample**2)**2 * sum(
    c * sample**(2 * m) for m, c in enumerate(coefficients))
mode = mode / mode[0]
assert np.all(mode > 0)
bessel_mode = (j0(root * sample) - j0(root)) / (1 - j0(root))
assert np.max(np.abs(mode - bessel_mode)) < 1e-4

# At fixed mismatch strain the modulus drops out
strain = (compliance @ np.array([stress, stress]))[0]
strain_radius = root * thickness / np.sqrt(12 * (1 + poisson) * strain)
for softening in (1.0, 0.85):
    soft = softening * stiffness
    soft_stress = (soft @ np.array([strain, strain]))[0]
    soft_bending = soft[0, 0] * thickness**3 / 12
    found = ritz_roots[0] * np.sqrt(soft_bending / (soft_stress * thickness))
    assert abs(found / strain_radius - 1) < 1e-6
cooling = strain / expansion_mismatch

# Transverse shear: energy in independent rotation and slope functions
shear_modulus = young / (2 * (1 + poisson))
shear_factor = 5.0 / 6.0
shear_radius = critical_radius * np.sqrt(
    1 - stress / (shear_factor * shear_modulus))
shear_number = (shear_factor * shear_modulus * thickness
                * shear_radius**2 / bending_integral)
r = radius_grid
rotations = [Polynomial([0.0] * (2 * m + 1) + [1.0, 0.0, -1.0])
             for m in range(5)]
turn = np.array([p(r) for p in rotations])
turn_rate = np.array([p.deriv()(r) for p in rotations])
slopes = np.array([r**(2 * m + 1) for m in range(6)])
turn_hoop = turn / r
bend = ((turn_rate * area_weight) @ turn_rate.T
        + (turn_hoop * area_weight) @ turn_hoop.T
        + poisson * ((turn_rate * area_weight) @ turn_hoop.T
                     + (turn_hoop * area_weight) @ turn_rate.T))
both = np.vstack([turn, slopes])
energy = shear_number * (both * area_weight) @ both.T
energy[:5, :5] += bend
work = np.zeros((11, 11))
work[5:, 5:] = (slopes * area_weight) @ slopes.T
shear_load = 1 / eigh(work, energy, eigvals_only=True)[-1]
assert abs(shear_load * bending_integral
           / (force * shear_radius**2) - 1) < 1e-5

# Half-space under a surface pressure wave: stress field and deflection
x, y = sp.symbols("x y", real=True)
q, e_s, p = sp.symbols("q e_s p", positive=True)
nu_s = sp.symbols("nu_s", positive=True)
airy = -p / q**2 * (1 + q * y) * sp.exp(-q * y) * sp.cos(q * x)
biharmonic = (sp.diff(airy, x, 4) + 2 * sp.diff(airy, x, 2, y, 2)
              + sp.diff(airy, y, 4))
assert sp.simplify(biharmonic) == 0
assert sp.simplify(sp.diff(airy, x, y).subs(y, 0)) == 0
normal, lateral = sp.diff(airy, x, 2), sp.diff(airy, y, 2)
assert sp.simplify(normal.subs(y, 0) - p * sp.cos(q * x)) == 0
depth_strain = ((1 - nu_s**2) * normal - nu_s * (1 + nu_s) * lateral) / e_s
deflection = sp.integrate(sp.expand(depth_strain.subs(x, 0)), (y, 0, sp.oo))
assert sp.simplify(deflection - 2 * p * (1 - nu_s**2) / (e_s * q)) == 0

# Rotating rim: length from balance of bending and half-space response
film_plane = young / (1 - poisson**2)
substrate_plane = substrate_young / (1 - substrate_poisson**2)
rim_length = thickness * (film_plane / (6 * substrate_plane))**(1 / 3)
balance = bending_integral / rim_length**4
assert abs(balance / (substrate_plane / (2 * rim_length)) - 1) < 1e-10
wavenumber = np.sqrt(force / bending_stiffness)


def rotating_rim_radius(length):
    def condition(s):
        return j1(s) + wavenumber * length * (
            j0(s) - (1 - poisson) * j1(s) / s)
    return brentq(condition, 0.1, root) / wavenumber


rim_radii = [rotating_rim_radius(c * rim_length) for c in (1.0, 2.0)]
for c, a in zip((1.0, 2.0), rim_radii):
    value = lowest_load(0, 7, a / (c * rim_length))
    assert abs(value / (wavenumber * a)**2 - 1) < 1e-6
hinged_root = brentq(lambda s: s * j0(s) - (1 - poisson) * j1(s), 1.0, 3.0)
assert abs(np.sqrt(lowest_load(0, 7, 0.0)) / hinged_root - 1) < 1e-6
hinged_radius = hinged_root / wavenumber


def change(a):
    return 100 * (a / critical_radius - 1)


to_angstrom = constants.micro / constants.angstrom
print(f"Scale thickness: {thickness:.1f} um")
print(f"Compressive stress: {stress:.1f} GPa")
print(f"Young modulus of scale: {young:.0f} GPa")
print(f"Poisson ratio of scale: {poisson:.2f} (no unit)")
print(f"Bending stiffness: {bending_stiffness:.2f} GPa um^3")
print(f"Membrane force: {force:.1f} GPa um")
print(f"Wavenumber kappa: {wavenumber:.5f} 1/um")
for n in range(4):
    print(f"Critical kappa*a, angular order {n}: Bessel "
          f"{bessel_roots[n]:.5f}, energy {ritz_roots[n]:.5f} (no unit)")
print(f"Shift of energy root, 4 versus 7 functions: {basis_shift:.1e} (no unit)")
print(f"CRITICAL RADIUS: {critical_radius:.2f} um")
print(f"Critical radius, converted: {critical_radius * to_angstrom:.3e} angstrom")
print(f"Critical diameter: {2 * critical_radius:.2f} um")
print(f"Critical radius from energy minimization: {direct_radius:.2f} um")
print(f"Radius / thickness: {critical_radius / thickness:.2f} (no unit)")
print(f"Elastic mismatch strain: {100 * strain:.3f} percent")
print(f"Critical radius from strain formula: {strain_radius:.2f} um")
print(f"Rough expansion mismatch: {expansion_mismatch:.1e} 1/K")
print(f"Cooling that gives this strain: {cooling:.0f} K")
print(f"Shear modulus of scale: {shear_modulus:.1f} GPa")
print(f"Radius with transverse shear: {shear_radius:.2f} um")
print(f"Change by transverse shear: {change(shear_radius):.1f} percent")
print(f"Rough substrate modulus: {substrate_young:.0f} GPa")
print(f"Rough substrate Poisson ratio: {substrate_poisson:.2f} (no unit)")
print(f"Plane-strain modulus, scale: {film_plane:.1f} GPa")
print(f"Plane-strain modulus, substrate: {substrate_plane:.1f} GPa")
print(f"Rim rotation length l (estimate): {rim_length:.2f} um")
for c, a in zip((1, 2), rim_radii):
    print(f"Radius with rim length {c} l: {a:.2f} um")
    print(f"Change with rim length {c} l: {change(a):.1f} percent")
print(f"Critical kappa*a, hinged rim: {hinged_root:.4f} (no unit)")
print(f"Radius for hinged rim (limit): {hinged_radius:.2f} um")
print("checks complete")
```

Running it gives:

```
Scale thickness: 2.0 um
Compressive stress: 4.0 GPa
Young modulus of scale: 380 GPa
Poisson ratio of scale: 0.25 (no unit)
Bending stiffness: 270.22 GPa um^3
Membrane force: 8.0 GPa um
Wavenumber kappa: 0.17206 1/um
Critical kappa*a, angular order 0: Bessel 3.83171, energy 3.83171 (no unit)
Critical kappa*a, angular order 1: Bessel 5.13562, energy 5.13562 (no unit)
Critical kappa*a, angular order 2: Bessel 6.38016, energy 6.38016 (no unit)
Critical kappa*a, angular order 3: Bessel 7.58834, energy 7.58834 (no unit)
Shift of energy root, 4 versus 7 functions: 1.8e-08 (no unit)
CRITICAL RADIUS: 22.27 um
Critical radius, converted: 2.227e+05 angstrom
Critical diameter: 44.54 um
Critical radius from energy minimization: 22.27 um
Radius / thickness: 11.13 (no unit)
Elastic mismatch strain: 0.789 percent
Critical radius from strain formula: 22.27 um
Rough expansion mismatch: 7.0e-06 1/K
Cooling that gives this strain: 1128 K
Shear modulus of scale: 152.0 GPa
Radius with transverse shear: 21.91 um
Change by transverse shear: -1.6 percent
Rough substrate modulus: 200 GPa
Rough substrate Poisson ratio: 0.30 (no unit)
Plane-strain modulus, scale: 405.3 GPa
Plane-strain modulus, substrate: 219.8 GPa
Rim rotation length l (estimate): 1.35 um
Radius with rim length 1 l: 20.92 um
Change with rim length 1 l: -6.1 percent
Radius with rim length 2 l: 19.65 um
Change with rim length 2 l: -11.7 percent
Critical kappa*a, hinged rim: 2.0172 (no unit)
Radius for hinged rim (limit): 11.72 um
checks complete
```
